# Exponential Short-Time Dopant Tails from Finite-Lived Interstitial Excursions: a numerical check

```python
"""Exponential tails from finite-lived interstitial excursions of a dopant.

Result under test: a dopant leaves its immobile substitutional state at rate g,
diffuses with D and settles at rate r.  With lam = sqrt(D/r), xi = |x|/lam and
theta = g*t, the displaced profile of a unit sheet source is
theta*exp(-xi)/(2*lam) for 1/r << t << 1/g within a limited range of xi.
Also tested: the full history sum, bounds, far tail, long-time limit, and the
Fermi-level dependence for mobile charge states q = +1, 0, -1 of an acceptor.
Energies in eV, lengths in angstrom, times in s; tests use lam = r = 1.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded
from scipy.special import erfc, ive, iv


def displaced(xi, theta):
    """lam * displaced density for r*t -> infinity, from the history sum."""
    root = np.sqrt(theta)
    centre = np.sqrt(xi / 2)

    def integrand(v):
        power = -v*v - (xi/(2*v))**2 + 2*root*v - theta
        return np.exp(power)*ive(1, 2*root*v)*root/(v*np.sqrt(np.pi))

    low, high = max(1e-6, centre - 8), centre + root + 8
    return quad(integrand, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def single(xi, theta):
    """lam * density of dopants with exactly one completed excursion."""
    return theta*np.exp(-theta - xi)/2


def finite_rate(xi, t, g):
    """Displaced settled and mobile densities at finite t, with D = r = 1."""
    def common(v):
        return np.exp(-g*(t - v*v) - v*v - (xi/(2*v))**2)/np.sqrt(np.pi)

    def settled(v):
        rest = max(t - v*v, 0.0)
        return common(v)*np.sqrt(g*rest)/v*iv(1, 2*v*np.sqrt(g*rest))

    def mobile(v):
        rest = max(t - v*v, 0.0)
        return common(v)*g*iv(0, 2*v*np.sqrt(g*rest))

    return [quad(f, 1e-7, np.sqrt(t), epsabs=0, epsrel=1e-9, limit=300)[0]
            for f in (settled, mobile)]


# Direct solution of the two rate equations on a grid.
# The grid spacing 0.1 causes relative errors of a few parts in a thousand.
step, half = 0.1, 150
n = 2*half + 1
lap = (np.diag(-2*np.ones(n)) + np.diag(np.ones(n-1), 1)
       + np.diag(np.ones(n-1), -1))/step**2
lap[0, 0] = lap[-1, -1] = -1/step**2
g_test, t_test = 0.05, 20.0
one = np.eye(n)
generator = np.block([[-g_test*one, one], [g_test*one, lap - one]])
grid = expm(generator*t_test)[:, half]/step
print("Grid test, lam = r = 1, g = 0.05, t = 20 (dimensionless)")
for xi in (2, 5):
    i = half + round(xi/step)
    s_sum, m_sum = finite_rate(xi, t_test, g_test)
    assert abs(grid[i]/s_sum - 1) < 6e-3
    assert abs(grid[n + i]/m_sum - 1) < 6e-3
    print(f" xi={xi}: settled grid {grid[i]:.5f}, history sum {s_sum:.5f}")

# First order in g, including the finite duration of an excursion.
for xi in (1.0, 4.0):
    g_small, t_small = 1e-6, 40.0
    total = sum(finite_rate(xi, t_small, g_small))
    law = g_small*(t_small + (1 - xi)/2)*np.exp(-xi)/2
    assert abs(total/law - 1) < 3e-4

# Mobile density at small g, as a fraction of its long-time exponential.
# The settled density lags further: an excursion must also end before t.
print("Mobile density over its long-time exponential at r*t = 5, small g")
for xi in (2.0, 10.0, 16.0):
    rt = 5.0
    part = quad(lambda v: np.exp(-v*v - (xi/(2*v))**2)/np.sqrt(np.pi),
                1e-7, np.sqrt(rt), epsabs=0, epsrel=1e-10)[0]
    filled = part/(np.exp(-xi)/2)
    a, b = xi/(2*np.sqrt(rt)), np.sqrt(rt)
    closed = (erfc(a - b) - np.exp(2*xi)*erfc(a + b))/2
    assert abs(filled/closed - 1) < 1e-6
    print(f" xi={xi:.0f}: {filled:.4f}")

# Fourier inversion of the characteristic function against the history sum.
for theta in (0.1, 1.0):
    for xi in (1.0, 4.0):
        inverse = quad(lambda k: np.expm1(theta/(1 + k*k)), 0, np.inf,
                       weight='cos', wvar=xi, epsabs=1e-10, limlst=200)[0]
        inverse *= np.exp(-theta)/np.pi
        assert abs(inverse - displaced(xi, theta)) < 1e-7

# Two-sided bounds on the departure from a single exponential.
for theta in (0.1, 0.5, 1.0):
    for xi in (0.5, 2.0, 10.0, 30.0):
        ratio = displaced(xi, theta)/single(xi, theta)
        q_root = np.sqrt(1 - theta/2)
        assert 1 + theta*(1 + xi)/4 < ratio
        assert ratio < np.exp(xi*(1 - q_root))/q_root


def apparent_length(xi, theta, d=0.01):
    """Local decay length divided by lam."""
    up, down = displaced(xi + d, theta), displaced(xi - d, theta)
    return 2*d/np.log(down/up)


assert abs((apparent_length(4.0, 0.02) - 1)/(0.02/4) - 1) < 0.03

# Far tail at fixed theta; the remainder falls as xi**(-1/2).
far_errors = []
for xi in (100.0, 400.0):
    far = (np.exp(-0.75 - xi)*np.sqrt(1/(2*xi))*iv(1, np.sqrt(2*xi)))
    far_errors.append(abs(displaced(xi, 1.0)/far - 1))
assert far_errors[1] < 0.01 and far_errors[1] < 0.7*far_errors[0]
print(f"Far-tail relative error, theta=1, xi=400: {far_errors[1]:.2e}")

# Moments and the Gaussian centre at long time.
theta = 0.5
second, fourth = [2*quad(lambda x: x**p*displaced(x, theta), 0, 60,
                        epsabs=1e-9, epsrel=1e-8, limit=200)[0]
                  for p in (2, 4)]
assert abs(second/(2*theta) - 1) < 1e-5
kurtosis = fourth/second**2 - 3
assert abs(kurtosis/(6/theta) - 1) < 1e-5
print(f"Excess kurtosis at theta=0.5: {kurtosis:.4f}")
theta = 200.0
for xi in (5.0, 20.0):
    gauss = np.exp(-xi**2/(4*theta))/np.sqrt(4*np.pi*theta)
    assert abs(displaced(xi, theta)/gauss - 1) < 0.01

# Model acceptor with three mobile charge states.
# The averaged lam, and the apparent lengths and profiles computed from it,
# assume charge exchange fast against settling and diffusion over lam.
kT, hop, attempt, anneal = 0.08, 2.0, 1e13, 10.0
charge = np.array([1, 0, -1])
E_move = np.array([0.6, 0.4, 0.6])
E_settle = np.array([1.1, 1.0, 1.0])
E_form = np.array([1.85, 1.80, 1.95])
D_q = hop**2*attempt/6*np.exp(-E_move/kT)
r_q = attempt*np.exp(-E_settle/kT)
K_q = np.exp(-E_form/kT)


def slow_rate(shift, k, exchange):
    """Slowest decay rate of the four-state generator at wave number k."""
    # Boltzmann weights relative to the substitutional ion of charge -1.
    weight = np.exp(-(E_form + (charge + 1)*shift)/kT)
    share = weight/weight.sum()
    mat = mp.zeros(4)
    for j in range(3):
        out = mp.mpf(float(r_q[j]))
        back = out*mp.mpf(float(weight[j]))
        mat[0, j+1] += out
        mat[j+1, j+1] -= out + mp.mpf(float(D_q[j]))*mp.mpf(float(k))**2
        mat[j+1, 0] += back
        mat[0, 0] -= back
        for i in range(3):
            if i != j:
                flow = mp.mpf(exchange)*mp.mpf(float(share[i]))
                mat[i+1, j+1] += flow
                mat[j+1, j+1] -= flow
    values = mp.eig(mat, left=False, right=False)
    return float(-max(mp.re(v) for v in values))


mp.mp.dps = 50
kelvin = kT*const.e/const.k
print(f"Model: kT={kT} eV ({kelvin:.0f} K), hop={hop} A, "
      f"attempt={attempt:.0e} 1/s")
for j in range(3):
    print(f" q={charge[j]:+d}: E_move={E_move[j]:.2f}, "
          f"E_settle={E_settle[j]:.2f}, E_form={E_form[j]:.2f} eV, "
          f"own lam={np.sqrt(D_q[j]/r_q[j]):.2f} A")
print(f"Anneal time: {anneal} s")
cases = {}
for shift in (-0.16, 0.0, 0.16):
    hole_ratio = np.exp(-shift/kT)
    amount = K_q*hole_ratio**(charge + 1)
    g = np.sum(amount*r_q)
    D_eff = np.sum(amount*D_q)
    lam = np.sqrt(D_eff/g)
    r_mean = g/amount.sum()
    k = 1/lam
    fast = slow_rate(shift, k, 1e13)
    frozen = slow_rate(shift, k, 0)
    assert abs(fast/(g/2) - 1) < 1e-4
    lam2_q = D_q/r_q
    mixture = np.sum(amount*r_q*lam2_q*k*k/(1 + lam2_q*k*k))
    assert abs(frozen/mixture - 1) < 1e-6
    assert abs(frozen/fast - 1) > 0.03
    for exchange in (0, 1e13):
        k_small = 1e-3/lam
        slope = slow_rate(shift, k_small, exchange)/k_small**2
        assert abs(slope/D_eff - 1) < 1e-4
    cases[shift] = (g, lam, D_eff, r_mean)
    print(f"mu-mu_i={shift:+.2f} eV: p/n_i={hole_ratio:.4f}, g={g:.4e} 1/s")
    print(f" lam={lam:.2f} A, D_eff={D_eff:.4f} A^2/s, r={r_mean:.3e} 1/s")
    print(f" theta={g*anneal:.4f}, time for theta=0.1: {0.1/g:.2f} s")
    print(f" apparent length at xi=4: {lam*apparent_length(4, g*anneal):.2f}"
          f" A; frozen/fast rate at k=1/lam: {frozen/fast:.4f}")

# Depth profile for the Fermi level at its intrinsic position.
g, lam, D_eff, r_mean = cases[0.0]
theta = g*anneal
bohr = const.physical_constants['Bohr radius'][0]/const.angstrom
print(f"Intrinsic case: lam={lam:.2f} A = {lam/bohr:.2f} bohr")
print(f" mean excursion time {1/r_mean:.3e} s")
print(f" unmoved fraction {np.exp(-theta):.4f}")
print(f" depth where first correction is 10%: {lam*(0.4/theta - 1):.1f} A")
print("Density per unit dose (1/A), fast charge exchange: full, one excursion, Fickian Gaussian")
for x in (50.0, 100.0, 200.0, 300.0):
    full = displaced(x/lam, theta)/lam
    once = single(x/lam, theta)/lam
    fick = (np.exp(-x*x/(4*D_eff*anneal))
            / np.sqrt(4*np.pi*D_eff*anneal))
    print(f" x={x:.0f} A: {full:.4e}, {once:.4e}, {fick:.4e}, "
          f"full/one={full/once:.4f}")

# Gaussian initial spike: convolution against the constant tail factor.
sigma, x = 10.0, 150.0
spread = quad(lambda y: np.exp(-y*y/(2*sigma**2) - abs(x - y)/lam)
              / (np.sqrt(2*np.pi)*sigma*2*lam), -100, 100,
              epsabs=0, epsrel=1e-10, limit=200)[0]
factor = spread/(np.exp(-x/lam)/(2*lam))
assert abs(factor/np.exp(sigma**2/(2*lam**2)) - 1) < 1e-7
print(f"Spike width {sigma:.0f} A: tail factor {factor:.4f}")

# Discrete hops along x: steady occupation around a source site.
sites = 801
side = (lam/hop)**2
bands = np.zeros((3, sites))
bands[0, 1:] = bands[2, :-1] = -side
bands[1] = 1 + 2*side
source = np.zeros(sites)
source[sites//2] = 1
occupied = solve_banded((1, 1), bands, source)
i = sites//2 + 50
lattice_length = hop/np.log(occupied[i]/occupied[i+1])
expected = hop/np.arccosh(1 + hop**2/(2*lam**2))
assert abs(lattice_length/expected - 1) < 1e-7
print(f"Lattice/continuum decay length: {lattice_length/lam:.6f}")
print("done: every assertion held")
```

Printed output:

```
Grid test, lam = r = 1, g = 0.05, t = 20 (dimensionless)
 xi=2: settled grid 0.04717, history sum 0.04719
 xi=5: settled grid 0.00360, history sum 0.00359
Mobile density over its long-time exponential at r*t = 5, small g
 xi=2: 0.9903
 xi=10: 0.4384
 xi=16: 0.0210
Far-tail relative error, theta=1, xi=400: 4.26e-03
Excess kurtosis at theta=0.5: 12.0000
Model: kT=0.08 eV (928 K), hop=2.0 A, attempt=1e+13 1/s
 q=+1: E_move=0.60, E_settle=1.10, E_form=1.85 eV, own lam=18.58 A
 q=+0: E_move=0.40, E_settle=1.00, E_form=1.80 eV, own lam=34.72 A
 q=-1: E_move=0.60, E_settle=1.00, E_form=1.95 eV, own lam=9.95 A
Anneal time: 10.0 s
mu-mu_i=-0.16 eV: p/n_i=7.3891, g=1.0035e-01 1/s
 lam=27.24 A, D_eff=74.4834 A^2/s, r=1.613e+07 1/s
 theta=1.0035, time for theta=0.1: 1.00 s
 apparent length at xi=4: 33.76 A; frozen/fast rate at k=1/lam: 0.9110
mu-mu_i=+0.00 eV: p/n_i=1.0000, g=8.2390e-03 1/s
 lam=31.22 A, D_eff=8.0295 A^2/s, r=2.884e+07 1/s
 theta=0.0824, time for theta=0.1: 12.14 s
 apparent length at xi=4: 31.86 A; frozen/fast rate at k=1/lam: 0.9293
mu-mu_i=+0.16 eV: p/n_i=0.1353, g=1.8379e-03 1/s
 lam=24.80 A, D_eff=1.1303 A^2/s, r=3.639e+07 1/s
 theta=0.0184, time for theta=0.1: 54.41 s
 apparent length at xi=4: 24.91 A; frozen/fast rate at k=1/lam: 0.7676
Intrinsic case: lam=31.22 A = 58.99 bohr
 mean excursion time 3.468e-08 s
 unmoved fraction 0.9209
 depth where first correction is 10%: 120.3 A
Density per unit dose (1/A), fast charge exchange: full, one excursion, Fickian Gaussian
 x=50 A: 2.5844e-04, 2.4495e-04, 1.3110e-05, full/one=1.0551
 x=100 A: 5.3812e-05, 4.9374e-05, 9.4681e-16, full/one=1.0899
 x=200 A: 2.3307e-06, 2.0061e-06, 2.5758e-56, full/one=1.1618
 x=300 A: 1.0081e-07, 8.1506e-08, 6.3385e-124, full/one=1.2369
Spike width 10 A: tail factor 1.0526
Lattice/continuum decay length: 1.000171
done: every assertion held
```
